# Binary trees and equal-rate lists for kinetic Monte Carlo event selection: verification in Python

```python
"""Event selection in kinetic Monte Carlo: binary sum tree versus equal-rate lists.

Result under test: for N events with rates r_i and R = sum r_i, both selectors
choose event i with probability r_i/R. The tree needs floor(log2 N) or one more
comparisons; lists with K distinct rates need a sum over the K classes for R, at
most K-1 comparisons and one array lookup, so their cost is constant in N only
while K is bounded.

Symbols: u uniform number in [0,1); class = set of events of equal rate;
P_k = probability of class k; H = Shannon entropy of the event probabilities.
Growth model: solid-on-solid, hop rate nu*exp(-(E_S+n*E_N)/(k_B*T)) for a surface
atom with n lateral neighbours, deposition rate F per column.
"""
import math
import random
import numpy as np
from scipy.constants import k as BOLTZMANN, e as CHARGE


class CountedList(list):
    """A list that counts indexed reads and writes, appends and pops, but not len()."""
    touches = 0

    def __getitem__(self, index):
        CountedList.touches += 1
        return list.__getitem__(self, index)

    def __setitem__(self, index, value):
        CountedList.touches += 1
        list.__setitem__(self, index, value)

    def append(self, value):
        CountedList.touches += 1
        list.append(self, value)

    def pop(self):
        CountedList.touches += 1
        return list.pop(self)


class SumTree:
    """Leaves at positions N..2N-1; each inner node is the sum of its children."""

    def __init__(self, rates, store=list):
        self.n = len(rates)
        sums = [0] * self.n + list(rates)
        for q in range(self.n - 1, 0, -1):
            sums[q] = sums[2 * q] + sums[2 * q + 1]
        self.sums = store(sums)

    def select(self, u):
        sums, n = self.sums, self.n
        x = u * sums[1]
        q, comparisons = 1, 0
        while q < n:
            q *= 2
            left = sums[q]
            comparisons += 1
            if x >= left:
                x -= left
                q += 1
        return q - n, comparisons

    def change(self, event, rate):
        sums = self.sums
        q = event + self.n
        sums[q] = rate
        additions = 0
        while q > 1:
            q //= 2
            sums[q] = sums[2 * q] + sums[2 * q + 1]
            additions += 1
        return additions


class RateLists:
    """One list of members per distinct rate; the last class must not be empty."""

    def __init__(self, kinds, class_rates, store=list):
        self.rates = list(class_rates)
        self.members = [store() for _ in self.rates]
        self.kind = store(kinds)
        self.place = store([0] * len(kinds))
        for event, k in enumerate(kinds):
            self.place[event] = len(self.members[k])
            self.members[k].append(event)

    def total(self):
        return sum(r * len(m) for r, m in zip(self.rates, self.members))

    def select(self, u):
        x = u * self.total()
        k, comparisons, last = 0, 0, len(self.rates) - 1
        while k < last:
            weight = self.rates[k] * len(self.members[k])
            comparisons += 1
            if x < weight:
                break
            x -= weight
            k += 1
        chosen = self.members[k]
        return chosen[min(int(x / self.rates[k]), len(chosen) - 1)], comparisons

    def change(self, event, new_kind):
        old = self.members[self.kind[event]]
        hole = self.place[event]
        moved = old.pop()
        if moved != event:
            old[hole] = moved
            self.place[moved] = hole
        new = self.members[new_kind]
        self.kind[event] = new_kind
        self.place[event] = len(new)
        new.append(event)


def expected_list_comparisons(class_probability):
    count = len(class_probability)
    return sum(p * min(k + 1, count - 1) for k, p in enumerate(class_probability))


def entropy_bits(probability):
    p = np.asarray(probability, float)
    p = p[p > 0]
    return float(-np.sum(p * np.log2(p)))


# Model parameters
NU, E_S, E_N, TEMPERATURE, FLUX, COVERAGE = 1e13, 1.3, 0.3, 650.0, 1.0, 0.1
KT = BOLTZMANN * TEMPERATURE / CHARGE
RATE = [NU * math.exp(-(E_S + n * E_N) / KT) for n in range(5)] + [FLUX]
NAMES = ["hop n=%d" % n for n in range(5)] + ["deposit"]
print("nu = %.1e s^-1, E_S = %.1f eV, E_N = %.1f eV" % (NU, E_S, E_N))
print("T = %.0f K, k_B T = %.5f eV, F = %.1f s^-1 per column, coverage = %.2f ML"
      % (TEMPERATURE, KT, FLUX, COVERAGE))

# Competing exponential clocks: winner frequencies and waiting times
generator = np.random.default_rng(11)
clock_rates = np.array([1.0, 2.0, 3.0, 4.0])
times = generator.exponential(1 / clock_rates, size=(200000, 4))
winner, first = times.argmin(axis=1), times.min(axis=1)
for i in range(4):
    assert abs(np.mean(winner == i) - clock_rates[i] / clock_rates.sum()) < 0.006
    assert abs(first[winner == i].mean() * clock_rates.sum() - 1) < 0.04

# Exhaustive scan with integer rates after many random updates
rng = random.Random(5)
integer_rates = [81, 27, 9, 3, 1, 2]
kinds = [5] * 37
tree = SumTree([integer_rates[k] for k in kinds])
lists = RateLists(kinds, integer_rates)
for _ in range(500):
    event, k = rng.randrange(1, 37), rng.randrange(6)
    kinds[event] = k
    tree.change(event, integer_rates[k])
    lists.change(event, k)
wanted = [integer_rates[k] for k in kinds]
whole = sum(wanted)
assert tree.sums[1] == whole and lists.total() == whole
for selector in (tree, lists):
    hits = [0] * 37
    for m in range(whole):
        hits[selector.select((m + 0.5) / whole)[0]] += 1
    assert hits == wanted
print("integer-rate scan: %d events, R = %d, all counts exact for both" % (37, whole))

# Mean tree depth for equal rates, N not a power of two
size = 1000
tree = SumTree([1] * size)
found = [tree.select((m + 0.5) / size) for m in range(size)]
assert len({event for event, _ in found}) == size
mean_depth = sum(c for _, c in found) / size
h = int(math.floor(math.log2(size)))
assert abs(mean_depth - (h + 2 * (size - 2**h) / size)) < 1e-12
print("equal rates, N = %d: mean tree comparisons %.3f, log2 N = %.3f"
      % (size, mean_depth, math.log2(size)))

# Cost against N at fixed class fractions, with counted element accesses
# (reads and writes of the list lengths are not counted)
shares = [0.02, 0.08, 0.10, 0.10, 0.20, 0.50]
print("fixed class fractions:", " ".join("%.2f" % s for s in shares))
print("N | comparisons tree, lists | element accesses per rate change tree, lists")
list_costs = []
for size in (1000, 10000, 100000):
    kinds = [k for k, s in enumerate(shares) for _ in range(round(s * size))]
    assert len(kinds) == size
    rng.shuffle(kinds)
    tree = SumTree([RATE[k] for k in kinds], CountedList)
    lists = RateLists(kinds, RATE, CountedList)
    h = int(math.floor(math.log2(size)))
    scans = 4000
    tree_c = [tree.select((m + 0.5) / scans)[1] for m in range(scans)]
    list_c = [lists.select((m + 0.5) / scans)[1] for m in range(scans)]
    assert h <= min(tree_c) and max(tree_c) <= h + 1
    weights = np.array(shares) * np.array(RATE)
    prediction = expected_list_comparisons(weights / weights.sum())
    assert abs(np.mean(list_c) - prediction) < 0.02
    tree_touch, list_touch = [], []
    for _ in range(2000):
        event, k = rng.randrange(size), rng.randrange(6)
        CountedList.touches = 0
        tree.change(event, RATE[k])
        tree_touch.append(CountedList.touches)
        CountedList.touches = 0
        lists.change(event, k)
        list_touch.append(CountedList.touches)
    assert 3 * h + 1 <= min(tree_touch) and max(tree_touch) <= 3 * h + 4
    assert max(list_touch) <= 8
    list_costs.append(np.mean(list_c))
    print("%6d | %.2f, %.2f | %.1f, %.1f" % (size, np.mean(tree_c), np.mean(list_c),
                                           np.mean(tree_touch), np.mean(list_touch)))
assert max(list_costs) - min(list_costs) < 0.02

# Lists lose their advantage when every rate is different
for size in (64, 256):
    distinct = [1 + 0.01 * rng.random() for _ in range(size)]
    assert len(set(distinct)) == size
    lists, tree = RateLists(list(range(size)), distinct), SumTree(distinct)
    list_mean = np.mean([lists.select((m + 0.5) / 4000)[1] for m in range(4000)])
    tree_mean = np.mean([tree.select((m + 0.5) / 4000)[1] for m in range(4000)])
    assert abs(list_mean / ((size + 1) / 2 - 1 / size) - 1) < 0.01
    assert tree_mean == math.log2(size)
    print("all rates distinct, K = N = %d: comparisons lists %.1f, tree %.1f"
          % (size, list_mean, tree_mean))


def grow(side, driver, rng):
    """Grow to the set coverage; both structures are kept, one drives the motion."""
    sites = side * side
    near = [(((s // side + 1) % side) * side + s % side,
             ((s // side - 1) % side) * side + s % side,
             (s // side) * side + (s + 1) % side,
             (s // side) * side + (s % side - 1) % side) for s in range(sites)]
    height = [0] * sites
    kinds = [4] * sites + [5] * sites
    tree = SumTree([RATE[k] for k in kinds])
    lists = RateLists(kinds, RATE)
    target = round(COVERAGE * sites)
    steps = deposits = tree_c = list_c = changes = additions = most = 0
    clock = 0.0
    while deposits < target:
        u = rng.random()
        tree_event, a = tree.select(u)
        list_event, b = lists.select(u)
        tree_c += a
        list_c += b
        steps += 1
        clock -= math.log(1 - rng.random()) / tree.sums[1]
        event = tree_event if driver == "tree" else list_event
        if event >= sites:
            site = event - sites
            height[site] += 1
            deposits += 1
            affected = {site, *near[site]}
        else:
            goal = near[event][int(4 * rng.random())]
            height[event] -= 1
            height[goal] += 1
            affected = {event, goal, *near[event], *near[goal]}
        changed = 0
        for s in affected:
            own = height[s]
            n1, n2, n3, n4 = near[s]
            k = ((height[n1] >= own) + (height[n2] >= own)
                 + (height[n3] >= own) + (height[n4] >= own))
            if k != lists.kind[s]:
                additions += tree.change(s, RATE[k])
                lists.change(s, k)
                changed += 1
        changes += changed
        most = max(most, changed)
    # Fresh neighbour counts from the height map, without the neighbour table
    surface = np.array(height).reshape(side, side)
    fresh = sum((np.roll(surface, shift, axis) >= surface).astype(int)
                for shift in (1, -1) for axis in (0, 1)).ravel()
    assert list(fresh) == lists.kind[:sites]
    true_rates = np.concatenate([np.array(RATE)[fresh], np.full(sites, FLUX)])
    exact_total = math.fsum(true_rates)
    assert abs(tree.sums[1] / exact_total - 1) < 1e-12
    assert abs(lists.total() / exact_total - 1) < 1e-12
    assert most <= 8
    totals = np.array([steps, deposits, tree_c, list_c, changes, additions, clock])
    return totals, tree, lists, true_rates


print("growth: side, N, runs, steps | comparisons tree, lists | "
      "rate changes, tree additions per step | time / s")
rng = random.Random(2024)
tree_cost, list_cost, change_cost = [], [], []
hops = {"tree": [], "lists": []}
snapshot = None
for side, runs in ((24, 16), (48, 4), (96, 1)):
    combined = np.zeros(7)
    for run in range(runs):
        driver = "tree" if run % 2 == 0 else "lists"
        totals, tree, lists, rates = grow(side, driver, rng)
        combined += totals
        if side == 24:
            hops[driver].append((totals[0] - totals[1]) / totals[1])
    if side == 48:
        snapshot = (tree, lists, rates)
    steps, deposits, tc, lc, changes, additions, clock = combined
    expected_time = deposits / (FLUX * side * side * runs)
    assert abs(clock / runs / expected_time - 1) < 5 / math.sqrt(deposits)
    tree_cost.append(tc / steps)
    list_cost.append(lc / steps)
    change_cost.append(changes / steps)
    print("%3d, %5d, %2d, %6d | %.3f, %.3f | %.2f, %.1f | %.4f"
          % (side, 2 * side * side, runs, steps, tc / steps, lc / steps,
             changes / steps, additions / steps, clock / runs))
for i in (0, 1):
    assert abs(tree_cost[i + 1] - tree_cost[i] - 2) < 0.05
assert max(list_cost) - min(list_cost) < 0.1 * np.mean(list_cost)
assert max(change_cost) - min(change_cost) < 0.1 * np.mean(change_cost)
means = {d: np.mean(v) for d, v in hops.items()}
errors = {d: np.std(v, ddof=1) / math.sqrt(len(v)) for d, v in hops.items()}
assert abs(means["tree"] - means["lists"]) < 5 * math.hypot(*errors.values())
for d in ("tree", "lists"):
    print("side 24, driven by %s: hops per deposited atom %.2f, standard error %.2f"
          % (d, means[d], errors[d]))

# Event counts on one grown surface against their exact shares, by a scan of u;
# the grid is too coarse to test the probabilities of single hops with n >= 2
tree, lists, rates = snapshot
total_rate = rates.sum()
p = rates / total_rate
scans = 400000
counts, scan_cost = [], []
for selector in (tree, lists):
    hits, comparisons = [0] * len(p), 0
    for m in range(scans):
        event, c = selector.select((m + 0.5) / scans)
        hits[event] += 1
        comparisons += c
    hits = np.array(hits)
    assert np.max(np.abs(hits - scans * p)) < 1 + 1e-6
    counts.append(hits)
    scan_cost.append(comparisons / scans)
kind = np.array(lists.kind)
class_p = np.array([p[kind == k].sum() for k in range(6)])
print("snapshot side 48: N = %d, R = %.1f s^-1, grid points in u: %d"
      % (len(p), total_rate, scans))
print("class | members | rate / s^-1 | P exact | P tree | P lists")
for k in range(6):
    print("%s | %d | %.4g | %.6f | %.6f | %.6f"
          % (NAMES[k], np.sum(kind == k), RATE[k], class_p[k],
             counts[0][kind == k].sum() / scans, counts[1][kind == k].sum() / scans))
print("largest deviation of one event's count from its exact share: "
      "tree %.3f, lists %.3f" % tuple(np.max(np.abs(c - scans * p)) for c in counts))

# Entropy split and the lower bound on comparisons
entropy, class_entropy = entropy_bits(p), entropy_bits(class_p)
inside = sum(class_p[k] * math.log2(np.sum(kind == k))
             for k in range(6) if np.any(kind == k))
assert abs(entropy - class_entropy - inside) < 1e-9
assert scan_cost[0] >= entropy - 0.001
assert scan_cost[1] >= class_entropy - 0.001
assert abs(scan_cost[1] - expected_list_comparisons(class_p)) < 0.001
print("entropy H = %.3f bits = class %.3f + within classes %.3f"
      % (entropy, class_entropy, inside))
print("snapshot mean comparisons: tree %.3f, lists %.3f" % tuple(scan_cost))
print("smallest event probability %.2e, spacing of u %.2e, ratio %.1e"
      % (p.min(), 2.0**-53, 2.0**-53 / p.min()))
print("OK")
```

It prints:

```
nu = 1.0e+13 s^-1, E_S = 1.3 eV, E_N = 0.3 eV
T = 650 K, k_B T = 0.05601 eV, F = 1.0 s^-1 per column, coverage = 0.10 ML
integer-rate scan: 37 events, R = 784, all counts exact for both
equal rates, N = 1000: mean tree comparisons 9.976, log2 N = 9.966
fixed class fractions: 0.02 0.08 0.10 0.10 0.20 0.50
N | comparisons tree, lists | element accesses per rate change tree, lists
  1000 | 10.00, 1.13 | 30.9, 8.0
 10000 | 13.31, 1.13 | 41.1, 8.0
100000 | 16.68, 1.13 | 51.1, 8.0
all rates distinct, K = N = 64: comparisons lists 32.5, tree 6.0
all rates distinct, K = N = 256: comparisons lists 128.5, tree 8.0
growth: side, N, runs, steps | comparisons tree, lists | rate changes, tree additions per step | time / s
 24,  1152, 16,  10430 | 10.036, 1.371 | 1.98, 19.8 | 0.0974
 48,  4608,  4,  10669 | 12.039, 1.352 | 1.98, 23.8 | 0.1005
 96, 18432,  1,  10776 | 14.040, 1.348 | 1.98, 27.7 | 0.1061
side 24, driven by tree: hops per deposited atom 10.11, standard error 0.41
side 24, driven by lists: hops per deposited atom 10.37, standard error 0.34
snapshot side 48: N = 4608, R = 23568.7 s^-1, grid points in u: 400000
class | members | rate / s^-1 | P exact | P tree | P lists
hop n=0 | 25 | 832.6 | 0.883178 | 0.883180 | 0.883177
hop n=1 | 114 | 3.93 | 0.019009 | 0.019008 | 0.019010
hop n=2 | 71 | 0.01855 | 0.000056 | 0.000055 | 0.000055
hop n=3 | 17 | 8.756e-05 | 0.000000 | 0.000000 | 0.000000
hop n=4 | 2077 | 4.133e-07 | 0.000000 | 0.000000 | 0.000000
deposit | 2304 | 1 | 0.097757 | 0.097757 | 0.097757
largest deviation of one event's count from its exact share: tree 0.972, lists 0.972
entropy H = 5.919 bits = class 0.596 + within classes 5.324
snapshot mean comparisons: tree 12.043, lists 1.410
smallest event probability 1.75e-11, spacing of u 1.11e-16, ratio 6.3e-06
OK
```
